\section*{Question}

I am treating a defect that has two open orbitals above a closed core. I constrain the occupations to one electron in each open orbital, with opposite spins, so that $M_S=0$. The open orbitals are orthogonal, and the determinant has energy $E_{\rm mixed}$ and $\langle S^2\rangle=1$. For parallel spins I have the triplet energy $E_T$. I want the singlet energy, and I have two formulas for it:
\begin{equation}
E_S=2E_{\rm mixed}-E_T ,\qquad
E_S=E_{\rm BS}+\langle S^2\rangle_{\rm BS}\,
\frac{E_{\rm BS}-E_T}{\langle S^2\rangle_T-\langle S^2\rangle_{\rm BS}} .
\end{equation}
BS stands for a broken-symmetry determinant, whose spin-up and spin-down open orbitals may overlap. How do the formulas follow, may I use the first one for overlapping orbitals, and which singlet does the result describe?

\section*{Answer}

Both formulas say that the $M_S=0$ determinant is a weighted mixture of one singlet and one triplet, and that $\langle S^2\rangle$ gives the weights. The first is the case of orthogonal open orbitals. For overlapping orbitals you need the second.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The Hamiltonian $H$ contains no spin operators, so it commutes with $S^2$, $S_z$ and $S_\pm$. Spins are in units of $\hbar$.
\item All determinants share the same closed core of doubly occupied orbitals. The open orbitals $a$ and $b$ are real, normalised and orthogonal to the core. Their overlap is $p=\langle a|b\rangle$, with $|p|<1$.
\item Every energy is an expectation value of $H$, and the triplet is built from the same core and the same pair $a,b$.
\end{enumerate}

A bar marks spin down, and the core is not written out. The two determinants needed are
\begin{equation}
D_{ab}=|a\,\bar b|,\qquad D_{ba}=|b\,\bar a| .
\end{equation}
Each has norm 1. The determinant you computed is $D_{ab}$.

\subsection*{Step 1: the action of $S^2$}

Use $S^2=S_-S_++S_z(S_z+1)$. The core drops out, because flipping one spin in a doubly occupied orbital puts two electrons into the same spin orbital. Since $S_zD_{ab}=0$, what remains is $S_-S_+$. Raising gives $S_+D_{ab}=|a\,b|$, and lowering this gives
\begin{equation}
S_-|a\,b|=|\bar a\,b|+|a\,\bar b|=D_{ab}-D_{ba}.
\label{lower}
\end{equation}
The minus sign comes from exchanging two columns, $|\bar a\,b|=-|b\,\bar a|$. Hence
\begin{equation}
S^2D_{ab}=D_{ab}-D_{ba}.
\label{s2}
\end{equation}
The overlap of the two determinants is the overlap of their spin-up orbitals times that of their spin-down orbitals, $\langle D_{ab}|D_{ba}\rangle=p^2$. Therefore
\begin{equation}
\langle S^2\rangle_{\rm BS}=1-p^2 .
\label{s2val}
\end{equation}
The value 1 thus belongs to orthogonal open orbitals.

\subsection*{Step 2: singlet and triplet parts}

Write
\begin{equation}
D_{ab}=\tfrac12(D_{ab}+D_{ba})+\tfrac12(D_{ab}-D_{ba}).
\end{equation}
Equation \eqref{s2} also holds with $a$ and $b$ exchanged. Adding and subtracting the two versions gives
\begin{equation}
S^2(D_{ab}+D_{ba})=0,\qquad
S^2(D_{ab}-D_{ba})=2(D_{ab}-D_{ba}).
\end{equation}
The first part is a singlet and the second a triplet, with $\langle S^2\rangle_T=2$. Their squared norms are the weights
\begin{equation}
w_S=\frac{1+p^2}{2},\qquad
w_T=\frac{1-p^2}{2}=\frac{\langle S^2\rangle_{\rm BS}}{2}.
\label{weights}
\end{equation}

\subsection*{Step 3: the energy is the weighted mean}

Let $\Psi_S$ and $\Psi_T$ be the normalised parts. Because $H$ commutes with $S^2$,
\begin{equation}
0=\langle\Psi_S|[S^2,H]|\Psi_T\rangle=(0-2)\langle\Psi_S|H|\Psi_T\rangle ,
\end{equation}
so the cross term vanishes and
\begin{equation}
E_{\rm BS}=w_S\,\langle\Psi_S|H|\Psi_S\rangle+w_T\,\langle\Psi_T|H|\Psi_T\rangle .
\label{mean}
\end{equation}

\subsection*{Step 4: the parallel-spin determinant supplies the triplet energy}

By \eqref{lower}, $\Psi_T$ is proportional to $S_-\Phi$, where $\Phi$ is the normalised form of $|a\,b|$. This state has $M_S=1$ and $S_+\Phi=0$, so $S^2\Phi=2\Phi$. From $S_+S_-=S^2-S_z^2+S_z$ it follows that $S_+S_-\Phi=2\Phi$. Since $H$ commutes with $S_\pm$,
\begin{equation}
\frac{\langle S_-\Phi|H|S_-\Phi\rangle}{\langle S_-\Phi|S_-\Phi\rangle}
=\frac{\langle\Phi|H\,S_+S_-|\Phi\rangle}{\langle\Phi|S_+S_-|\Phi\rangle}
=\langle\Phi|H|\Phi\rangle=E_T .
\end{equation}

\subsection*{Step 5: solve for the singlet}

Put $E_S=\langle\Psi_S|H|\Psi_S\rangle$ and use $w_S=1-w_T$ in \eqref{mean}:
\begin{equation}
E_S=\frac{E_{\rm BS}-w_TE_T}{1-w_T}
=E_{\rm BS}+\frac{w_T}{1-w_T}(E_{\rm BS}-E_T).
\end{equation}
Inserting $w_T=\langle S^2\rangle_{\rm BS}/\langle S^2\rangle_T$ gives
\begin{equation}
\boxed{E_S=E_{\rm BS}+\langle S^2\rangle_{\rm BS}\,
\frac{E_{\rm BS}-E_T}{\langle S^2\rangle_T-\langle S^2\rangle_{\rm BS}}}\qquad
\langle S^2\rangle_T=2 .
\label{main}
\end{equation}
For $p=0$ the fraction has denominator 1, and $E_S=2E_{\rm mixed}-E_T$.

If you use the orthogonal formula although $p\neq0$, the difference from \eqref{main} is
\begin{equation}
E_S-(2E_{\rm BS}-E_T)=\frac{2p^2}{1+p^2}\,(E_T-E_{\rm BS}).
\label{error}
\end{equation}
When $E_{\rm BS}<E_T$, the orthogonal formula therefore puts the singlet too low.

As for which singlet you obtain: $E_S$ is the expectation value of $H$ in the singlet part of your determinant. It is an eigenvalue if that part is an eigenstate. Otherwise the variational theorem makes it an upper bound to the lowest singlet energy.

\subsection*{A defect with two dangling bonds}

Take a model vacancy in a gate oxide, with two equivalent dangling-bond orbitals $L$ and $R$ facing each other and two electrons in them. The orbitals are real and orthonormal, and the core acts through the one-electron operator $h$. Let $h_{LR}=-t$ and let $K=(LR|LR)$ be the exchange integral, where $(ij|kl)$ is the repulsion between the charge distributions $ij$ and $kl$. The model sets integrals of the type $(LL|LR)$ to zero. Energies are counted from the diagonal energy of $D_{LR}$, and $U=(LL|LL)-(LL|RR)$ is the extra cost of putting both electrons on one side.

For determinants with one electron of each spin,
\begin{equation}
\langle D_{ij}|H|D_{kl}\rangle=h_{ik}\delta_{jl}+\delta_{ik}h_{jl}+(ik|jl),
\end{equation}
apart from the constant fixed by the energy zero. In the order $D_{LL},D_{LR},D_{RL},D_{RR}$ this gives
\begin{equation}
H=\begin{pmatrix}U&-t&-t&K\\-t&0&K&-t\\-t&K&0&-t\\K&-t&-t&U\end{pmatrix}.
\label{matrix}
\end{equation}
The triplet $(D_{LR}-D_{RL})/\sqrt2$ has $E_T=-K$. Any two independent combinations of $L$ and $R$ give the same parallel-spin determinant up to a factor, so this triplet serves both cases below.

\textbf{Constrained occupation.} Put one electron in $g=(L+R)/\sqrt2$ and one in $u=(L-R)/\sqrt2$. The determinant $D_{gu}$ has coefficients $\tfrac12(1,-1,1,-1)$. In its energy the terms in $t$ cancel, leaving
\begin{equation}
E_{\rm mixed}=\frac U2-K,\qquad E_S=2E_{\rm mixed}-E_T=U-K .
\end{equation}
The singlet part is $(D_{LL}-D_{RR})/\sqrt2$. Applying \eqref{matrix} shows that it is an eigenstate with eigenvalue $U-K$, an excited singlet that is odd under exchange of $L$ and $R$.

\textbf{Broken symmetry.} Now take
\begin{equation}
a=\cos\theta\,L+\sin\theta\,R,\qquad b=\sin\theta\,L+\cos\theta\,R,
\end{equation}
for which $p=\sin2\theta$. The coefficients of $D_{ab}$ are $(p/2,\cos^2\theta,\sin^2\theta,p/2)$, so \eqref{matrix} yields
\begin{equation}
E_{\rm BS}=-2tp+\left(\frac U2+K\right)p^2 .
\end{equation}
For $0<t<U/2+K$ the minimum lies at
\begin{equation}
p=\frac{t}{U/2+K},\qquad E_{\rm BS}=-\frac{t^2}{U/2+K}.
\end{equation}
The singlet part is even under exchange of $L$ and $R$. To judge its energy, diagonalise $H$ in the even singlets $(D_{LR}+D_{RL})/\sqrt2$ and $(D_{LL}+D_{RR})/\sqrt2$. Their diagonal energies are $K$ and $U+K$, and their coupling is $-2t$. The lower root is
\begin{equation}
E_0=K+\frac U2-\sqrt{\frac{U^2}{4}+4t^2}.
\end{equation}

\subsection*{Numerical illustration}

Assume $t=0.5$ eV, $U=3$ eV and $K=0.05$ eV for the model vacancy. The triplet lies at $E_T=-0.0500$ eV.

For the constrained occupation $g^1u^1$, $E_{\rm mixed}=1.4500$ eV, and purification gives the odd singlet at $2.9500$ eV.

For the broken-symmetry determinant, $p=0.3226$, $\langle S^2\rangle_{\rm BS}=0.8959$ and $E_{\rm BS}=-0.1613$ eV. Equation \eqref{main} then gives
\begin{equation}
E_S=\left[-0.1613+0.8959\times
\frac{-0.1613-(-0.0500)}{1.1041}\right]\text{eV}
=-0.2516\ \text{eV}.
\end{equation}
Diagonalisation gives $E_0=-0.2528$ eV. The purified energy is higher by 1.2 meV, in accord with the variational bound. The orthogonal formula applied to the same determinant would give $2E_{\rm BS}-E_T=-0.2726$ eV. That is below $E_0$, the lowest eigenvalue of \eqref{matrix} for these parameters, so no singlet state of the model has this energy. With overlapping open orbitals, the measured weight $\langle S^2\rangle_{\rm BS}/2$ must replace the equal weight $\tfrac12$.